# Does a finite mobility guarantee a finite Born quantum lifetime?

**Question**

I am modelling a clean two-dimensional electron gas in GaAs whose charged background impurities have a uniform volume density. The Born approximation with a screened potential gives me a finite mobility, and it stops changing once the impurity slab is thick enough. I assumed that the single-particle (quantum) lifetime would be finite too, since the same impurities and the same matrix elements enter. But my quantum lifetime keeps shrinking as I thicken the slab. Is this a numerical fault? If not, what does it say about the lifetime of a real electron state?

**Answer**

It is not a numerical fault. In this model the transport rate converges with slab thickness, while the golden-rule quantum rate grows as the logarithm of the thickness, without bound. The infinite limit does not mean that a state disappears instantly: it means that the golden rule gives no constant decay rate there.

**The scattering strength**

Let the gas lie in the plane $z=0$, with a parabolic band of mass $m$, two spins, one valley and zero temperature. Static unit charges, uncorrelated in position, fill $|z|<L$ with density $N$. The dielectric constant $\kappa$ is the same everywhere, and only the gas screens.

The bare potential energy of a charge at height $z$ has the in-plane Fourier component $e^2e^{-q|z|}/(2\epsilon_0\kappa q)$. Its sign will drop out on squaring. For $q\le 2k_F$ the static polarizability of the gas equals its density of states, $m/(\pi\hbar^2)$. Dividing by the dielectric function $1+q_s/q$ gives

$$V(q)e^{-q|z|},\qquad V(q)=\frac{V_0}{1+q/q_s},\qquad V_0=\frac{\pi\hbar^2}{m},$$

where $q_s=me^2/(2\pi\epsilon_0\kappa\hbar^2)=2/a_B^*$ and $a_B^*$ is the effective Bohr radius. Note that $V(0)=V_0$ is finite and independent of $\kappa$. Screening removes the Coulomb singularity of each charge.

For uncorrelated charges the cross terms average to zero at $q\neq0$, so squared potentials add:

$$C(q)=NV^2(q)\int_{-L}^{L}e^{-2q|z|}dz=NV^2(q)\,\frac{1-e^{-2qL}}{q}.$$

A Fourier component $q$ is felt from charges up to a distance of order $1/q$. The number of contributing charges therefore grows as $1/q$, and this restores a singularity that single-charge screening had removed.

**Two rates from one strength**

The golden rule, with weight $w=1$ for the quantum rate and $w=1-\cos\theta$ for the transport rate, reads

$$\frac1\tau=\frac{2\pi}{\hbar}\int\frac{d^2k'}{(2\pi)^2}\,w\,C(q)\,\delta(E'-E_F)=\frac{m}{\pi\hbar^3}\int_0^\pi d\theta\,w\,C(q),$$

using $k'dk'=m\,dE'/\hbar^2$ and the symmetry $\theta\to-\theta$. Here $1/\tau_q$ is the decay rate of the probability, not of the amplitude.

On the Fermi circle $q=2k_F\sin(\theta/2)$. With $x=\sin(\theta/2)$,

$$\frac{d\theta}{q}=\frac{dx}{k_Fx\sqrt{1-x^2}},\qquad 1-\cos\theta=2x^2 .$$

The common prefactor is $\Gamma=mNV_0^2/(\pi\hbar^3k_F)=\pi\hbar N/(mk_F)$. Define $s=q_s/2k_F$, $\Lambda=4k_FL$ and

$$F(x)=\frac{1}{\sqrt{1-x^2}\,(1+x/s)^2}.$$

Then

$$\frac1{\tau_q}=\Gamma\int_0^1\frac{1-e^{-\Lambda x}}{x}F\,dx,\qquad
\frac1{\tau_t}=\Gamma\int_0^1 2x\,(1-e^{-\Lambda x})F\,dx .$$

For unbounded charges the exponential vanishes at every fixed $x>0$. The first integrand becomes $1/x$ near zero and diverges; the second becomes $2x$ and converges.

**The constants**

In the quantum rate write $F=1+(F-1)$. The first part is a standard exponential integral,

$$\int_0^1\frac{1-e^{-\Lambda x}}{x}dx=\ln\Lambda+\gamma+E_1(\Lambda),$$

where $\gamma$ is Euler's constant and $E_1(\Lambda)\to0$. In the second part $(F-1)/x$ is finite at $x=0$, so the exponential contributes only at order $1/\Lambda$ and can be dropped. Split what remains:

$$\int_0^1\frac{F-1}{x}dx=\int_0^1\frac{dx}{x}\left[\frac1{\sqrt{1-x^2}}-1\right]+\int_0^1\frac{dx}{x\sqrt{1-x^2}}\left[\frac{s^2}{(s+x)^2}-1\right].$$

With $x=\sin\phi$ the first term is $\int_0^{\pi/2}\tan(\phi/2)\,d\phi=\ln2$. In the second,

$$\frac1x\left[\frac{s^2}{(s+x)^2}-1\right]=-\frac{2s+x}{(s+x)^2}=-\frac1{s+x}-\frac{s}{(s+x)^2}.$$

It therefore equals $-D$, with $D=J+sK$ and

$$J=\int_0^{\pi/2}\frac{d\phi}{s+\sin\phi},\qquad K=\int_0^{\pi/2}\frac{d\phi}{(s+\sin\phi)^2}.$$

To eliminate $K$, differentiate

$$\frac{d}{d\phi}\frac{\cos\phi}{s+\sin\phi}=-\frac{1+s\sin\phi}{(s+\sin\phi)^2}=-\frac{s}{s+\sin\phi}+\frac{s^2-1}{(s+\sin\phi)^2}$$

and integrate from $0$ to $\pi/2$. This gives $-1/s=-sJ+(s^2-1)K$, so $sK=(s^2J-1)/(s^2-1)$.

For $J$ with $s<1$, put $t=\tan(\phi/2)$ and $a=\sqrt{1-s^2}$:

$$J=\int_0^1\frac{2s\,dt}{(st+1)^2-a^2}=\frac1a\ln\frac{(1+s-a)(1+a)}{(1+s+a)(1-a)}=\frac1a\ln\frac{1+a}{s}=\frac{\operatorname{arccosh}(1/s)}{\sqrt{1-s^2}}.$$

The third equality uses $(1+s-a)/(1+s+a)=(1-a)/s$. For $s>1$ the continuation is $J=\arccos(1/s)/\sqrt{s^2-1}$. Hence, for $k_FL\to\infty$ at fixed $s$,

$$\boxed{\frac1{\tau_q}=\Gamma\left[\ln(8k_FL)+\gamma-D\right],\qquad D=\frac{(2s^2-1)J-1}{s^2-1}.}$$

For transport, $x/(s+x)^2=1/(s+x)-s/(s+x)^2$ gives

$$\boxed{\frac1{\tau_t}\to\Gamma T,\qquad T=2s^2(J-sK)=\frac{2s^2(1-J)}{s^2-1}.}$$

For $k_FL\gg1$, the part still missing comes from small $x$, where $F\simeq1$: to leading order it is $\Gamma\int_0^\infty2xe^{-\Lambda x}dx=2\Gamma/\Lambda^2=\Gamma/(8k_F^2L^2)$.

Two limits show the role of screening. For $s\to\infty$, $D\to0$ and $T\to2$. For $s\to0$, $J\simeq\ln(2/s)$, so $D\simeq\ln(2/s)+1$ and the quantum rate becomes $\Gamma[\ln(2q_sL)+\gamma-1]$, provided $q_sL\gg1$. The value of $q_s$ changes the constant beside the logarithm, but not its coefficient $\Gamma$. Screening itself is essential: without it $C(q)$ would grow as $L/q^2$ at small $q$, because $1-e^{-2qL}\simeq2qL$ there, and the golden-rule quantum rate would be infinite for a slab of any thickness.

**What the distant charges do**

A charge at $z\gg1/q_s$ acts through $q\lesssim1/z$, where $V\simeq V_0$. Its potential in the plane is $V_0z/[2\pi(r^2+z^2)^{3/2}]$. An electron passing on a straight line at lateral offset $b$ with velocity $v_F=\hbar k_F/m$ acquires a phase of magnitude

$$\varphi=\frac{1}{\hbar v_F}\int_{-\infty}^{\infty}\frac{V_0z\,dx}{2\pi(x^2+b^2+z^2)^{3/2}}=\frac{z}{k_F(b^2+z^2)} .$$

This is small, at most $1/(k_Fz)$. To second order, random phases remove a fraction $\varphi^2$ of the plane wave's probability, while their mean only shifts its energy. Since $\int db\,(b^2+z^2)^{-2}=\pi/(2z^3)$, the charges on both sides give the loss rate

$$2v_FN\int dz\int db\,\varphi^2=\frac{\pi v_FN}{k_F^2}\int\frac{dz}{z}=\Gamma\int\frac{dz}{z}.$$

Equal ratios of distance contribute equally. The deflection angle is $(1/k_F)\,\partial\varphi/\partial b$, and transport counts half its square. With $\int db\,(\partial\varphi/\partial b)^2=\pi/(4k_F^2z^3)$, charges beyond $L$ add

$$\frac{2v_FN}{2k_F^2}\int_L^\infty\frac{\pi\,dz}{4k_F^2z^3}=\frac{\Gamma}{8k_F^2L^2},$$

which is the deficit found above. The far charges scramble the phase but hardly turn the electron.

**What replaces the infinite rate**

The golden rule imposes energy conservation, which takes time to become sharp. For $L=\infty$, the second-order probability of having left the initial plane wave is

$$P(t)=\int\frac{d^2q}{(2\pi)^2}\frac{C(q)}{\hbar^2}\left[\frac{\sin(\omega t/2)}{\omega/2}\right]^2,\qquad \hbar\omega=E_{\mathbf k+\mathbf q}-E_{\mathbf k}.$$

At small $q$, $\omega\simeq v_Fq\cos\phi$. Let $R=v_Ft$. The squared bracket equals $(2/v_F^2)\int_0^R(R-r)\cos(qr\cos\phi)\,dr$, and averaging the cosine over $\phi$ gives the Bessel function $J_0(qr)$. The small-$q$ part is then

$$P\simeq\Gamma t\int\frac{dq}{q}\,W(qR),\qquad W(x)=\int_0^x\left(1-\frac ux\right)J_0(u)\,du .$$

So $W(qR)$ does the work that $1-e^{-2qL}$ did for the slab: it rises from 0 and tends to 1, with derivative $W'(x)=J_1(x)/x$. At larger $q$ the time kernel tends to $2\pi t\,\delta(\omega)$, and the golden rule returns.

To compare the two cutoffs, integrate $dq/q$ by parts. The slab's cutoff constant is $-\int_0^\infty\ln q\;2Le^{-2qL}dq=\ln(2L)+\gamma$. The time cutoff gives $\ln R-\int_0^\infty\ln x\,J_1(x)\,dx/x=\ln(2R)+\gamma-1$, because that last integral is $1-\gamma-\ln2$. They agree when $L=v_Ft/e$, with $e$ here the base of natural logarithms. Therefore, for $k_Fv_Ft\gg1$ and $q_sv_Ft\gg1$,

$$P(t)=\Gamma t\left[\ln(8k_Fv_Ft)+\gamma-1-D\right].$$

The loss is finite at every finite time but grows as $t\ln t$, faster than any constant rate allows. As a test, I integrated over all final momenta without imposing energy conservation, at $s=0.8755$ and keeping the same form of $V(q)$ beyond $2k_F$. At $k_Fv_Ft=400$ and $3200$ the integral gives $P/\Gamma t=5.858$ and $7.936$; the formula gives $5.856$ and $7.935$.

The expansion needs $P\ll1$. Setting $P=1$ marks where it ends and gives an estimate of a lifetime, not a calculated exponential decay time.

Nor does the divergence signal infinite potential fluctuations. With the same $V(q)$ at all $q$, the variance of the screened potential is

$$\int\frac{d^2q}{(2\pi)^2}\frac{NV^2}{q}=\frac{NV_0^2}{2\pi}\int_0^\infty\frac{dq}{(1+q/q_s)^2}=\frac{NV_0^2q_s}{2\pi}.$$

**Numbers for a GaAs gas**

Take rough values for a high-mobility GaAs/AlGaAs structure: $m=0.067$ electron masses, $\kappa=12.9$, $2\times10^{11}$ electrons per cm², and $10^{14}$ background charges per cm³. Then $k_F=0.1121$ nm⁻¹, $q_s=0.1963$ nm⁻¹ and $1/\Gamma=206.5$ ps. From $s=0.8755$ follow $J=1.0909$, $D=1.792$ and $T=0.597$.

The unbounded transport lifetime is $206.5/0.597\simeq346$ ps, a model mobility of $9.1\times10^6$ cm²/Vs. At $L=1$ mm the quantum bracket is $\ln(8\times1.121\times10^5)+0.577-1.792=12.49$, so $\tau_q=206.5/12.49=16.5$ ps. Direct integration, with everything but $L$ held fixed, gives:

| $L$ (µm) | $\tau_q$ (ps) | $\tau_t$ (ps) | $\tau_t/\tau_q$ |
|---:|---:|---:|---:|
| 0.1 | 62.0 | 346.3 | 5.6 |
| 1 | 37.0 | 345.8 | 9.4 |
| 10 | 26.2 | 345.8 | 13.2 |
| 1000 | 16.5 | 345.8 | 20.9 |

Charges between 1 µm and 1 mm supply 55% of the quantum rate at $L=1$ mm. All charges beyond 1 µm supply about 0.002% of the unbounded transport rate.

The condition $P=1$ gives $t=32$ ps. In that time the electron travels 6.2 µm, well below the transport mean free path of 67 µm, and the equivalent slab half-width is $6.2/e\simeq2.3$ µm. For much thicker slabs the constant golden-rule rate is not established before perturbation theory ends, so the last two rows should not be read as physical decay times. At $t=32$ ps the second-order loss for a finite slab is 0.95, 0.79 and 0.51 of the golden-rule value $t/\tau_q$ for $L=1$, 10 and 1000 µm, and about 0.9 at $L=2.3$ µm. With the same $V(q)$ at all $q$, the rms potential is 0.20 meV, or 2.8% of the 7.15 meV Fermi energy; the weaker static screening beyond $2k_F$ raises it to about 0.22 meV.

**How this compares with a real structure**

The density and mobility are of a realistic order for clean GaAs, but a uniform charged slab of millimetre size is a mathematical limit, not a description of a wafer. Dropping $q=0$ assumes that the mean charge is neutralized. Charges of one sign at $10^{14}$ cm⁻³ would bend the bands by $eNL^2/(2\epsilon_0\kappa)$, which reaches the 1.5 eV gap near $L=4.7$ µm. Their total $2NL$ would equal the electron density at 10 µm, and their field at 1 mm would be 1.4 MV/cm, above the breakdown field of GaAs. Slabs thicker than a few micrometres therefore require a compensated mix of both signs, with $N$ the total density. In a structure with a doping layer, leaving that layer out can matter greatly for the quantum lifetime. If $2\times10^{11}$ cm⁻² uncorrelated donors sit 100 nm away, they alone give $\tau_q=2.2$ ps, about 17 times shorter than the background value at $L=1$ µm. They lower the mobility only to $7.0\times10^6$ cm²/Vs. The mobility itself is also uncertain. A 20 nm well multiplies the background transport rate by 1.39, and a Hubbard local-field correction to the screening, applied separately, by 1.60. Charges within roughly $1/k_F=9$ nm give phases of order one, so the Born treatment of them is doubtful, and they supply 89% of the transport rate. A partial-wave solution for the same linearly screened potential gives about 0.7 of the Born transport rate for repulsive charges and about 0.9 for attractive ones, so beyond Born order the sign does matter. At 0.3 K thermal smearing is small, $k_BT/E_F=0.4\%$. That temperature is also well below the scale of about 5 K for phonons of wavenumber $2k_F$ (rough sound speed 3 km/s), though I have not calculated a phonon rate.

**Does a gate cure it?**

A metal gate on one side does not. For an ideal gate at distance $d$, image charges multiply both the potential of an open-side charge and the gas's own screening term by $1-e^{-2qd}$:

$$V_0e^{-q|z|}\,\frac{q_s(1-e^{-2qd})}{q+q_s(1-e^{-2qd})}\;\longrightarrow\;\frac{V_0}{1+1/(2q_sd)}\qquad(q\to0,\ q|z|\to0).$$

The charges between gate and gas occupy a finite thickness and give a finite rate. The open half-space keeps its logarithm, with coefficient $\tfrac12\Gamma[1+1/(2q_sd)]^{-2}$. For $d=200$ nm this is $0.49\,\Gamma$. At $L=10$ µm, with the same charge density, the gate lengthens $\tau_q$ from 26 to 38 ps, but further thickening of the open side still shortens it.

So your converged mobility is no evidence that the quantum lifetime has converged. When you quote a Born $\tau_q$ for background charges, state the extent of the charge on each side, and check that it is not much larger than $v_F\tau_q/e$. The numerical output below gives the remaining values.

## Table of computed values

```
effective mass: 0.067 electron masses
dielectric constant: 12.9
electron density: 2.0e+11 cm^-2
background charge density: 1.0e+14 cm^-3
effective Bohr radius: 10.19 nm
Fermi wavenumber kF: 0.1121 nm^-1
screening wavenumber qs: 0.1963 nm^-1
s = qs/(2 kF): 0.8755
Fermi energy: 7.15 meV
Fermi velocity: 193.7 km/s
1/Gamma: 206.5 ps
J(s): 1.0909
D(s): 1.7923
T(s): 0.5972
unbounded transport lifetime: 345.8 ps
unbounded mobility: 9.077e+06 cm2/Vs
transport mean free path: 67.0 um
L (um) | tau_q (ps) | tau_t (ps) | tau_t/tau_q
    0.1 |   62.01 |  346.298 |   5.58
    1.0 |   36.95 |  345.779 |   9.36
   10.0 |   26.18 |  345.773 |  13.21
  100.0 |   20.27 |  345.773 |  17.06
 1000.0 |   16.53 |  345.773 |  20.92
quantum rate step per decade of L: 2.3026 Gamma
quantum-rate share, 1 um<|z|<1 mm: 55.3 %
transport share from |z|>1 um: 1.6e-03 %
P/(Gamma t), kF v t=400, integral: 5.8581
P/(Gamma t), kF v t=400, formula: 5.8558
P/(Gamma t), kF v t=3200, integral: 7.9355
P/(Gamma t), kF v t=3200, formula: 7.9353
time at which P=1: 32.15 ps
path covered in that time: 6.23 um
equivalent slab half-width: 2.29 um
rms screened potential: 0.200 meV
rms potential / Fermi energy: 0.0279
height for unit phase, 1/kF: 8.92 nm
well width: 20 nm
transport rate, thick/thin well: 1.387
transport rate, Hubbard/plain screening: 1.605
gate distance: 200 nm
log coefficient with gate: 0.4875 Gamma
tau_q with gate, L=10 um: 37.72 ps
remote donors: 2.0e+11 cm^-2 at 100 nm
remote-donor tau_q, uncorrelated: 2.167 ps
remote-donor tau_t, uncorrelated: 1193.7 ps
mobility with donors added: 7.038e+06 cm2/Vs
temperature: 0.3 K
kB T / Fermi energy: 0.00362
sound speed (rough): 3 km/s
phonon scale 2 hbar c kF/kB: 5.1 K
```
